# Saturation Dose of Atomic Layer Deposition in a Deep Narrow Hole

A cylindrical hole of diameter $d$ and depth $L$ is closed at the bottom and open to a precursor vapour at the mouth. Its aspect ratio is $a=L/d$. In one half-cycle of atomic layer deposition the precursor binds until the surface is full, at $S$ molecules per unit area. The problem is to find how much precursor must be offered at the mouth, and how that amount depends on $a$.

The model is as follows. Molecules in the hole collide with its surface and not with each other. A molecule that does not bind leaves the surface by the cosine law, with no memory of its arrival. Binding is irreversible and has probability $s(1-\theta)$, where $\theta$ is the local coverage. By-products do not block sites, and the shape of the hole does not change during one pulse. The vapour at the mouth is uniform and Maxwellian, with pressure $P$, temperature $T$ and molecular mass $m$. With number density $n=P/k_BT$ and mean speed $\bar v=\sqrt{8k_BT/\pi m}$, the flux onto the mouth is

$$\Phi=\frac{n\bar v}{4}=\frac{P}{\sqrt{2\pi mk_BT}} .$$

The dose $Q=\int\Phi\,dt$ is the number of molecules per unit area that strike the mouth during the pulse, including its pump-out.

## (a) Integrate the surface balance over the pulse

**Question.** Let $\phi$ be the flux striking a surface element and $E=\int\phi\,dt$ its exposure. Relate $\theta$ to $E$, and find the equation that fixes $E$ throughout the hole.

**Solution.** The binding rate is $S\,d\theta/dt=s\phi(1-\theta)$. Dividing by $1-\theta$ and integrating from a bare surface gives

$$\theta=1-e^{-sE/S}. \tag{1}$$

The time course of $\phi$ drops out.

Divide the surface into elements $i$ of area $A_i$. Let $K_{ij}$ be the probability that a molecule leaving $i$ next strikes $j$. The cosine law gives

$$A_iK_{ij}=\int_{A_i}\!\int_{A_j}\frac{\cos\alpha_i\cos\alpha_j}{\pi r^2}\,dA_i\,dA_j ,$$

where $r$ is the distance between two points and the angles are measured from the surface normals. The integral is symmetric, so $A_iK_{ij}=A_jK_{ji}$.

The mouth obeys the same relation, because the entering gas also has a cosine distribution. A molecule leaving $i$ escapes directly with probability $1-\sum_jK_{ij}$, so direct arrivals from the mouth contribute $Q(1-\sum_jK_{ij})$ to $E_i$.

Over the whole pulse, the number of molecules leaving unit area of $j$ is the number that struck it less the number bound, $E_j-S\theta_j$. Therefore

$$E_i=Q\Big(1-\sum_jK_{ij}\Big)+\sum_jK_{ij}(E_j-S\theta_j). \tag{2}$$

Flight times and short stays on the surface do not matter here, since all unbound molecules have left by the end. No steady state has been assumed.

## (b) Bound the required dose

**Question.** The pulse must leave no place with a bare fraction above $\epsilon$. Bound the smallest such dose $Q_\epsilon$ from both sides, and give the bounds a meaning in terms of single molecules.

**Solution.** Write (2) in matrix form, with $\mathbf 1$ the vector of ones:

$$(I-K)E=Q(I-K)\mathbf 1-SK\theta .$$

Every molecule can eventually escape, so $(I-K)^{-1}=I+K+K^2+\dots$ exists and has no negative element. Hence

$$E=Q\mathbf 1-SM\theta,\qquad M=(I-K)^{-1}K=K+K^2+\dots \tag{3}$$

Now put $\theta=\mathbf 1$. The element $(K^n\mathbf 1)_i$ is the probability that a molecule leaving $i$, if it never binds, makes at least $n$ further hits. The sum over $n\ge1$ is the mean number of further hits before escape, $h_i=(M\mathbf 1)_i$. Let $H$ be the largest $h_i$.

At the barest place $\theta=1-\epsilon$, and (1) gives $E=(S/s)\ln(1/\epsilon)$. Equation (3) at that place reads

$$\frac{Q_\epsilon}{S}=\frac1s\ln\frac1\epsilon+(M\theta)_{\rm barest}\le\frac1s\ln\frac1\epsilon+H,$$

because $\theta\le1$. At the place where $h_i=H$, the exposure is at least $(S/s)\ln(1/\epsilon)$, and $\theta\ge1-\epsilon$ everywhere. Equation (3) there gives the other side:

$$(1-\epsilon)H+\frac1s\ln\frac1\epsilon\;\le\;\frac{Q_\epsilon}{S}\;\le\;H+\frac1s\ln\frac1\epsilon. \tag{4}$$

The logarithm is the dose a flat open surface would need. The term $H$ is the cost of the geometry: each bound molecule is withdrawn from the gas, and the hits it would have made later are lost to the rest of the hole.

Equations (1) and (3), on which the bounds rest, were tested by following the coverage in time through a pulse. For $a=8$, $s=0.1$ and $\epsilon=0.01$, equations (1) and (3) require a dose of $173.8\,S$. The time-stepped pulse with that dose left a largest bare fraction of 0.01000.

## (c) Find the law of a single hop

**Question.** Find the distribution of the axial distance between successive wall hits, and its variance. Measure lengths in diameters from here on.

**Solution.** Take first two equal coaxial discs a distance $x$ apart. Molecules cross the first uniformly, with $\sin^2\alpha$ uniformly distributed, where $\alpha$ is the angle to the axis. On reaching the second plane they have moved sideways by $t=x\tan\alpha$. The fraction still inside the cylinder is the overlap of two unit-diameter discs displaced by $t$:

$$O(t)=\frac2\pi\left(\arccos t-t\sqrt{1-t^2}\right),\qquad O'(t)=-\frac4\pi\sqrt{1-t^2}.$$

Since $\sin^2\alpha=t^2/(x^2+t^2)$, the disc-to-disc probability is $F=\int O\,d(\sin^2\alpha)$. The boundary terms vanish on integration by parts, so

$$F(x)=\frac4\pi\int_0^1\sqrt{1-t^2}\left(1-\frac{x^2}{x^2+t^2}\right)dt .$$

The first term integrates to $\pi/4$. For the second, use

$$\frac{\sqrt{1-t^2}}{x^2+t^2}=\frac1{\sqrt{1-t^2}}\left(\frac{1+x^2}{x^2+t^2}-1\right).$$

With $t=\sin u$ and then $w=\tan u$,

$$\int_0^1\!\frac{dt}{(x^2+t^2)\sqrt{1-t^2}}=\int_0^\infty\!\frac{dw}{x^2+(1+x^2)w^2}=\frac{\pi}{2x\sqrt{1+x^2}} .$$

The second integral is therefore $\frac\pi2\left(\sqrt{1+x^2}/x-1\right)$, and

$$F(x)=1+2x^2-2x\sqrt{1+x^2}=\left(\sqrt{1+x^2}-x\right)^2. \tag{5}$$

At $x=1$ this is 0.17157, in agreement with direct integration over the two discs.

A molecule that passes one disc but not the next has struck the wall between them. A disc thus feeds the wall at distance $x$ with density $-F'(x)$. A ring of width $dx$ has $4\,dx$ times the area of a disc, so by reciprocity a molecule leaving the wall crosses a disc at distance $x$ with probability $-F'(x)/4$. The loss of this crossing probability per unit distance is the density of wall-to-wall hops:

$$p(x)=\tfrac14F''(|x|). \tag{6}$$

Its integral is $2\cdot\frac14\cdot(-F'(0))=1$, since $F'(0)=-2$. Two integrations by parts give the variance, and $x=\sinh u$ evaluates it:

$$\langle x^2\rangle=\tfrac12\int_0^\infty x^2F''dx=\int_0^\infty F\,dx=\int_0^\infty e^{-2u}\cosh u\,du=\frac23. \tag{7}$$

For large $x$, $F\simeq1/(4x^2)$, so $-F'\simeq1/(2x^3)$ and $p\simeq3/(8x^4)$. Long hops are rare, but their tail falls only as a power.

## (d) Count the hits in a long hole

**Question.** Find the leading behaviour of $H$ for $a\gg1$.

**Solution.** Let $z$ be the depth below the mouth and $h(z)$ the mean number of further hits from there. Far from both ends the next hit is on the wall, so

$$h(z)=1+\int p(x)h(z+x)\,dx\simeq1+h(z)+\tfrac12\langle x^2\rangle h''(z).$$

With (7) this becomes $h''=-3$. At the mouth molecules escape, so $h(0)=0$ on the scale $a^2$. The bottom returns every molecule, which at this order makes it a reflecting end with $h'(a)=0$. Hence

$$h(z)=3\left(az-\tfrac12z^2\right),\qquad H\simeq h(a)=\tfrac32a^2. \tag{8}$$

The square is that of a random walk: to cover $a$ diameters in steps of order one diameter takes of order $a^2$ steps.

## (e) How fast is the square law reached?

**Question.** Find the first correction to (8).

**Solution.** Call the parabola in (8) $f(z)$. If it continued beyond both ends, it would satisfy $f=1+\int pf\,dx$ without error, because its second derivative is constant. The real ends change the integral. Each change acts as an extra source, which adds to $h(a)$ its strength times the number of visits to that place by a molecule released at the bottom.

Let $G(z)$ be the mean number of wall visits per unit depth. One molecule must finally pass every level, so $\frac12\langle x^2\rangle G'=1$ and $G=3z$ at leading order. Near the bottom $G\simeq3a$. The bottom disc has the area of a wall strip one quarter of a diameter wide, so it receives about $3a/4$ visits.

*Mouth.* A hop upward by $x>z$ escapes and counts zero, whereas the continued parabola would count $-3a(x-z)$ to leading order. The source is

$$\int_z^\infty3a(x-z)\frac{3}{8x^4}\,dx=\frac{9a}8\left(\frac1{2z^2}-\frac1{3z^2}\right)=\frac{3a}{16z^2}.$$

Weighted with $3z$ and integrated from $z\sim1$ to $z\sim a$, it adds $\frac9{16}a\ln a$.

*Hops ending on the bottom.* At height $y$ above the bottom, $f=\frac32a^2-\frac32y^2$. A downward hop with $x>y$ stops on the disc, where $f=\frac32a^2$, instead of reaching the lower values of the continued parabola. The source is

$$\int_y^\infty\frac32(x-y)^2\frac3{8x^4}\,dx=\frac3{16y},$$

and with weight $3a$ it adds $\frac9{16}a\ln a$.

*Hops starting from the bottom.* These land at height $y$ with density $-F'(y)\simeq1/(2y^3)$, where $f$ is lower by $\frac32y^2$. The source is $-\frac32\int y^2\,dy/(2y^3)=-\frac34\ln a$. With $3a/4$ visits it adds $-\frac9{16}a\ln a$.

The two effects of the bottom cancel. What remains comes from the mouth:

$$H=\tfrac32a^2+\tfrac9{16}a\ln a+O(a). \tag{9}$$

This is an asymptotic argument, not a proof with error bounds, so it was compared with numerical solutions for $h$ averaged over the bottom disc:

| $a$ | hits | hits$/(1.5a^2)$ |
|---|---|---|
| 25 | 1051 | 1.121 |
| 50 | 3995 | 1.065 |
| 100 | 15526 | 1.035 |
| 200 | 61128 | 1.019 |

Between $a=100$ and 200 the fitted coefficient of $a\ln a$ is 0.545 on converged grids, against $9/16\approx0.56$; it rises to 0.552 between 200 and 400. (The coarser grids of the output below leave an error that grows as $a^2$. It lowers the last two counts by 1 and 4 and the coefficient to 0.53.) Comparison with a tube of length $2L$ open at both ends, with release in the middle, tests the cancellation: between $a=50$ and 100 the bottom's own coefficient is 0.006, against zero. Following single molecules at $a=10$ gave $190.7\pm0.9$ hits, and the integral equation gives 191.1.

## (f) State the saturation dose and its limits

**Question.** Give the exposure $Pt$ needed at constant pressure. When does it grow as $a^2$, and when does it not?

**Solution.** For small $\epsilon$ the bounds (4) nearly coincide. With (8) and $Q=Pt/\sqrt{2\pi mk_BT}$,

$$Pt\simeq S\sqrt{2\pi mk_BT}\left[\frac32\left(\frac Ld\right)^2+\frac1s\ln\frac1\epsilon\right]. \tag{10}$$

The square law thus needs two conditions: $a\gg1$ and $sa^2\gg\ln(1/\epsilon)$. The two terms are equal at

$$a_\times=\sqrt{\frac{2\ln(1/\epsilon)}{3s}} . \tag{11}$$

When $a_\times\gg1$, that is for small $s$, the surface reaction is the bottleneck well below $a_\times$, and depth hardly matters. For $s$ near 1, $a_\times$ lies outside the range of (8): at $s=1$ and $\epsilon=0.01$ a hole with $a=0.25$ already needs 35 % more than a flat surface. The numerical solutions at $\epsilon=0.01$ show both limits. For $s=1$, doubling $a$ from 100 to 200 multiplies the dose by 3.94. For $s=10^{-4}$, doubling $a$ from 10 to 20 multiplies it by 1.011.

*The strong-binding limit by another route.* Suppose the wall is full down to depth $\ell$ and bare below. Above the front nothing binds, and a gradient of $\phi$ drives a net current. Per unit wall strip, hops carry $-\frac12\langle x^2\rangle\phi'$ across a level. The wall has four disc areas per diameter of depth, so the current per unit cross-section is $J=-\frac43\phi'$. With $\phi$ falling linearly from $\Phi$ to zero, $J=\frac43\Phi/\ell$. Advancing the front by $d\ell$ binds $4S\,d\ell$ per unit cross-section. Therefore

$$\frac43\frac{\Phi}{\ell}\,dt=4S\,d\ell\quad\Rightarrow\quad dQ=3S\ell\,d\ell\quad\Rightarrow\quad Q=\tfrac32Sa^2 .$$

One factor of $a$ is the wall area to be covered, and the other is the resistance of the hole.

This picture needs a narrow front. On bare wall with small $s$, the balance $\frac13\phi''=s\phi$ gives a decay length of $1/\sqrt{3s}$ diameters over the first few such lengths; deeper down the rare long hops leave a weak power-law tail. Requiring it to be much less than $a$ again means $sa^2\gg1$.

## (g) Apply the result to a TiN liner

**Question.** A hole 100 nm wide and 5000 nm deep receives TiCl$_4$ at 673 K and 0.1 Torr, in the metal half-cycle of TiN deposition. Take a growth of 0.04 nm per cycle, a film density of 5.2 g/cm$^3$ and $s=0.01$, all rough typical values, and allow $\epsilon=0.01$. Find the pulse time, and size what the model leaves out.

**Solution.** Each TiN unit, of mass 61.87 u, needs one TiCl$_4$. The film grown per cycle therefore fixes

$$S=\frac{(5.2\ \text{g/cm}^3)(0.04\times10^{-7}\ \text{cm})}{61.87\ \text{u}}=2.024\times10^{14}\ \text{cm}^{-2}.$$

The flux at the mouth is $\Phi=9.83\times10^{18}$ cm$^{-2}$ s$^{-1}$. Here $a=50$, and the largest mean number of hits is $H=3997$. The flat-surface term is $\ln(100)/0.01=461$, so (4) places the dose between $4418\,S$ and $4458\,S$. The full solution is $4446\,S$, and

$$t=\frac{4446\times2.024\times10^{14}}{9.83\times10^{18}}\ \text{s}\approx92\ \text{ms}.$$

The exposure is $Pt\approx9.2\times10^{-3}$ Torr s, or about 9200 langmuir. The leading formula (10) gives $4211\,S$, which is 5 % below the full solution.

The crossover (11) lies at $a_\times=17.5$. At $a=50$ the square term dominates but is not alone: doubling the depth at fixed diameter, pressure and sticking multiplies the dose by 3.59, not 4. The hole has $4a+1=201$ times the area of its mouth, so only $201/4446=4.5\,\%$ of the entering molecules bind.

*Assumptions that hold well here.* For a molecular diameter of roughly 0.6 nm the mean free path in TiCl$_4$ alone at 0.1 Torr is 436 µm, about 4400 hole diameters, so gas collisions inside the hole are negligible. A carrier gas shortens it roughly in inverse proportion to the total pressure, and the model needs it to stay far above the diameter. Diffusion down the hole takes about 1.4 µs. With a rough physisorption energy of 0.5 eV and an attempt time of $10^{-13}$ s, some 4000 stays on the surface add 2.2 µs. Both times are tiny beside the pulse.

*Comparison with real deposition.* An aspect ratio of 50 is far above that of ordinary interconnect vias and closer to deep structures in memory chips. Real holes narrow as they are coated. After 5 nm of film on the walls and bottom the aspect ratio is 55.5 (film on the top surface is not counted), and the dose rises by 20 % at fixed $S$ and $s$, so a pulse set for the first cycle is too short for the last. The sticking probability is known only roughly, and the dose responds to it unevenly: $s=0.001$ would raise the dose to $8576\,S$, while $s=0.1$ would lower it only to about $4040\,S$. The vapour above the wafer is also depleted. If holes occupy 20 % of the area, fresh vapour lies 1 cm away and precursor reaches the wafer by diffusion alone, the mean drop at the mouth is of order 10 %. (The simple estimate, with diffusion coefficient $\bar v/3$ times the mean free path and an undepleted flux, gives 16 %.) The drop is larger early in the pulse, while the walls are still bare. A bulk flow towards the wafer would make the depletion smaller. The pressure in (10) is the precursor pressure at the mouth, so a carrier gas does not count towards it, and by slowing diffusion it would deepen this depletion. Blocking of sites by the HCl by-product has not been sized. If the HCl desorbs again, it lengthens the pulse; if it stays, the blocked sites take no precursor, and a longer pulse cannot fill them.

The remaining digits are in the numerical output below.

## Table of computed values

```
disc to disc, gap 1 diameter: 0.17157 (direct)
disc to disc, formula: 0.17157
hop variance, ray tracing: 0.66667 d^2
hits from bottom, a=10, tracking: 190.7 +- 0.9
hits from bottom, a=10, integral equation: 191.1
pulse stepping, a=8, s=0.1: dose 173.8 S
pulse stepping, largest bare fraction: 0.01000
a=25: hits from bottom 1051, over 1.5a^2 1.1210
a=50: hits from bottom 3995, over 1.5a^2 1.0652
a=100: hits from bottom 15525, over 1.5a^2 1.0350
a=200: hits from bottom 61124, over 1.5a^2 1.0187
coefficient of a ln a: 0.529 (theory 0.5625)
part of it due to the bottom: 0.006 (theory 0)
dose ratio a 100->200, s=1: 3.936
dose ratio a 10->20, s=0.0001: 1.0107
--- example: TiCl4 pulse for TiN, rough inputs ---
diameter: 100 nm, depth: 5000 nm
aspect ratio: 50
temperature: 673 K
TiCl4 pressure: 0.1 Torr
growth per cycle: 0.04 nm
film density: 5.2 g/cm3
sticking s: 0.01, allowed bare fraction: 0.01
TiCl4 mass: 189.67 u, TiN mass: 61.87 u
bound molecules S: 2.024e+14 cm^-2
mean speed: 274 m/s
flux at mouth: 9.832e+18 cm^-2 s^-1
largest mean number of hits H: 3997
flat-surface dose: 461 S
dose, full solution: 4446 S
dose, 1.5a^2 + ln(1/eps)/s: 4211 S
exposure: 9.155e-03 Torr s = 9155 langmuir
pulse time: 91.5 ms
crossover aspect ratio: 17.5
dose ratio on doubling depth: 3.59
--- effects left out and uncertainty ---
molecular diameter: 0.6 nm
mean free path: 436 um, Knudsen no.: 4357
film 5 nm: aspect ratio 55.5, dose rise 20.2 %
transit time: 1.37 us
physisorption energy: 0.5 eV, attempt time: 1e-13 s
total surface residence: 2.22 us
share of entering molecules bound: 4.5 %
open area: 20 %, gas gap: 1 cm
mean depletion above wafer: 16 %
dose at s=0.001: 8576 S
dose at s=0.1: 4038 S
```
